**Variational energy and Fock operator of a molecule among induced dipoles**

The program tests the energy E[D] = E_ref[D] − ½ FᵀBF and the Fock contribution v = −Σₐ μₐ·fₐ, with μ = BF. Here D is the density matrix, E_ref the Hartree–Fock energy in the permanent charges, F the source field at the sites, B the dipole response matrix, μ the induced dipoles and f the electronic field integrals. For NaCl at RHF/def2-TZVP level among four model sites, it replaces each point dipole by explicit charges on a spring, averages the energies for charges of +300 e and −300 e to cancel the leading finite-length error, and asserts that this mean and the formula agree within 10⁻⁶ hartree, at both frozen and relaxed density. It also asserts that the energy slope along one chosen orbital rotation equals the trace of the Fock matrix with the density change, and that this slope vanishes at the self-consistent solution. Further assertions cover the field integrals, the dipole tensor, the pair stability limit, the energy from orbital energies, the derivative with respect to a polarisability, and the collapse of a compact electron near an undamped site. The output gives a polarisation energy of −0.3058 eV, of which −0.4164 eV belongs to the environment alone, so that polarisation disfavours inserting the molecule by 0.111 eV. The averaged spring model differs from the formula by about 2 × 10⁻⁷ eV, and halving the operator raises the energy by 0.00007 eV.

## Program and output

```python
"""
Result under test: a molecule in a field of polarisable point sites has
    E[D] = E_ref[D] - (1/2) F^T B F,   mu = B F,   B = (1/alpha - T)^(-1),
and its Fock matrix gains v = - sum_a mu_a . f_a (no factor 1/2).
D: spin-summed density matrix; E_ref: RHF energy in the permanent charges;
F: field at the sites from nuclei, electrons and permanent charges;
f: electronic field integrals; T: dipole field tensor; alpha: polarisability;
mu: induced dipoles. Atomic units inside, eV and angstrom in the output.
The constant energy among the permanent charges is left out.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, expm
from scipy.optimize import brentq
from scipy.special import erf
from pyscf import gto, scf, lib

BOHR = physical_constants['Bohr radius'][0] * 1e10
HARTREE = physical_constants['Hartree energy in eV'][0]
V_PER_A = HARTREE / BOHR

# ---------- molecule and model environment ----------
bond = 2.4
nuclei = np.array([[0, 0, 0], [0, 0, bond]]) / BOHR
mol = gto.M(atom=[('Na', tuple(nuclei[0])), ('Cl', tuple(nuclei[1]))],
            unit='Bohr', basis='def2-tzvp', verbose=0)
Z = mol.atom_charges().astype(float)
n_occ = mol.nelectron // 2
sites_A = np.array([[4, 0, 0], [4, 0, 2.4], [0, 0, -4], [0, 0, 6.4]])
sites = sites_A / BOHR
site_q = np.array([-0.5, 0.5, -0.5, 0.5])
alpha_A = np.array([3.0, 1.0, 3.0, 1.0])
alpha = alpha_A / BOHR**3
n_sites = len(sites)


def coulomb_field(r, charges, positions):
    s = r - positions
    return (charges / np.linalg.norm(s, axis=1)**3) @ s


def coulomb_potential(r, charges, positions):
    return np.sum(charges / np.linalg.norm(r - positions, axis=1))


def inverse_distance(r, molecule=mol):
    with molecule.with_rinv_origin(r):
        return molecule.intor('int1e_rinv')


def field_integrals(r, molecule=mol):
    with molecule.with_rinv_origin(r):
        x = molecule.intor('int1e_iprinv', comp=3)
    return x + x.transpose(0, 2, 1)


def dipole_tensor(r):
    d = np.linalg.norm(r)
    return (3 * np.outer(r, r) - d**2 * np.eye(3)) / d**5


def inverse_response(polarisability, positions):
    n = len(positions)
    A = np.diag(np.repeat(1 / np.asarray(polarisability), 3))
    for a in range(n):
        for b in range(n):
            if a != b:
                A[3*a:3*a+3, 3*b:3*b+3] = -dipole_tensor(
                    positions[a] - positions[b])
    return A


others = [np.arange(n_sites) != a for a in range(n_sites)]
f = np.concatenate([field_integrals(r) for r in sites])
F_nuc = np.concatenate([coulomb_field(r, Z, nuclei) for r in sites])
F_perm = np.concatenate([coulomb_field(sites[a], site_q[o], sites[o])
                         for a, o in enumerate(others)])
F_fixed = F_nuc + F_perm
A = inverse_response(alpha, sites)

S = mol.intor('int1e_ovlp')
h0 = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
for charge, r in zip(site_q, sites):
    h0 = h0 - charge * inverse_distance(r)
E_nn = mol.energy_nuc() + sum(
    c * coulomb_potential(r, Z, nuclei) for c, r in zip(site_q, sites))
eri = mol.intor('int2e', aosym='s8')


def trace(X, Y):
    return np.sum(X * Y.T)


def two_electron(D):
    J, K = scf.hf.dot_eri_dm(eri, D, hermi=1)
    return J - K / 2


def reference_energy(D):
    return trace(D, h0) + trace(D, two_electron(D)) / 2 + E_nn


def electron_field(D):
    return np.einsum('xij,ji->x', f, D)


def induced(D, A):
    F = F_fixed + electron_field(D)
    return np.linalg.solve(A, F), F


def polarisation_energy(D, A):
    mu, F = induced(D, A)
    return -mu @ F / 2


def total_energy(D, A):
    return reference_energy(D) + polarisation_energy(D, A)


def polarisation_operator(D, A):
    return -np.einsum('x,xij->ij', induced(D, A)[0], f)


def polarised_scf(A, D, operator_scale=1.0):
    diis = lib.diis.DIIS()
    diis.space = 8
    for _ in range(100):
        fock = (h0 + two_electron(D)
                + operator_scale * polarisation_operator(D, A))
        error = fock @ D @ S - S @ D @ fock
        if np.abs(error).max() < 1e-8:
            eps, C = eigh(fock, S)
            return D, C, eps
        _, C = eigh(diis.update(fock, xerr=error), S)
        D = 2 * C[:, :n_occ] @ C[:, :n_occ].T
    raise RuntimeError('polarised SCF did not converge')


def static_scf(v, D=None):
    mf = scf.RHF(mol)
    mf._eri = eri
    mf.get_hcore = lambda *args: h0 + v
    mf.conv_tol, mf.conv_tol_grad = 1e-10, 1e-6
    mf.kernel(dm0=D)
    assert mf.converged
    return np.array(mf.make_rdm1())


# ---------- field integrals and dipole tensor from Coulomb's law ----------
step = 1e-3
for k in range(3):
    e = step * np.eye(3)[k]
    numeric = (inverse_distance(sites[1] + e)
               - inverse_distance(sites[1] - e)) / (2 * step)
    assert np.abs(numeric - f[3 + k]).max() < 1e-6
r_test, m_test = np.array([2.0, -3.0, 1.5]), np.array([0.3, 0.5, -0.4])
pair = np.array([m_test, -m_test]) * step / 2
pair_field = coulomb_field(r_test, np.array([1, -1]) / step, pair)
assert np.allclose(pair_field, dipole_tensor(r_test) @ m_test, atol=1e-7)

# ---------- stability of the dipole model ----------
scale = np.sqrt(np.repeat(alpha, 3))
lowest = np.linalg.eigvalsh(scale[:, None] * A * scale)[0]
assert lowest > 0


def pair_lowest(r):
    return np.linalg.eigvalsh(inverse_response(
        alpha_A[:2], np.array([[0, 0, 0], [0, 0, r]])))[0]


r_critical = brentq(pair_lowest, 1.0, 3.0)
assert abs(r_critical - (4 * alpha_A[0] * alpha_A[1])**(1 / 6)) < 1e-9

# ---------- self-consistent solutions ----------
D0 = static_scf(np.zeros_like(h0))
D1, C1, eps1 = polarised_scf(A, D0)
D_half, _, _ = polarised_scf(A, D0, operator_scale=0.5)
E0, E1 = reference_energy(D0), total_energy(D1, A)
mu, F = induced(D1, A)
Epol0, Epol1 = polarisation_energy(D0, A), polarisation_energy(D1, A)
distortion = reference_energy(D1) - E0
gain = E1 - E0
relaxation = E1 - total_energy(D0, A)
half_error = total_energy(D_half, A) - E1
assert Epol1 < gain < Epol0
assert distortion > 0 and half_error > 1e-6


# ---------- explicit charges on springs instead of point dipoles ----------
def relax_springs(D, q):
    """Fixed charge -q at each site, mobile +q on a spring q^2/alpha."""
    d = np.zeros((n_sites, 3))
    for _ in range(14):
        new = np.empty_like(d)
        for a, o in enumerate(others):
            r = sites[a] + d[a]
            field = (coulomb_field(r, Z, nuclei)
                     + coulomb_field(r, site_q[o], sites[o])
                     + np.einsum('xij,ji->x', field_integrals(r), D)
                     + q * coulomb_field(r, np.ones(o.sum()), sites[o] + d[o])
                     - q * coulomb_field(r, np.ones(o.sum()), sites[o]))
            new[a] = alpha[a] * field / q
        d = new
    energy, v = 0.0, np.zeros_like(h0)
    for a, o in enumerate(others):
        energy += q**2 * (d[a] @ d[a]) / (2 * alpha[a])
        ones = np.ones(o.sum())
        for r, sign in ((sites[a] + d[a], 1), (sites[a], -1)):
            w = inverse_distance(r)
            source = (coulomb_potential(r, Z, nuclei)
                      + coulomb_potential(r, site_q[o], sites[o])
                      - trace(D, w))
            mutual = q * (coulomb_potential(r, ones, sites[o] + d[o])
                          - coulomb_potential(r, ones, sites[o]))
            energy += sign * q * (source + mutual / 2)
            v -= sign * q * w
    return energy, v


histories = []
for q in (300.0, -300.0):
    D, history = D0, []
    for _ in range(4):
        spring_energy, v_spring = relax_springs(D, q)
        history.append(reference_energy(D) + spring_energy)
        D = static_scf(v_spring, D)
    # rounding of large cancelling charges limits the comparison
    assert np.all(np.diff(history) < 1e-8)
    histories.append(history)
# opposite signs of q cancel the leading finite-length error of the pairs
spring = np.mean(histories, axis=0)
assert abs(spring[0] - total_energy(D0, A)) < 1e-6
assert abs(spring[-1] - E1) < 1e-6


# ---------- energy slope under orbital rotations ----------
def rotation_slopes(D, C):
    v_mo = C.T @ polarisation_operator(D0, A) @ C
    K = np.zeros_like(S)
    block = v_mo[n_occ:n_occ + 8, n_occ - 4:n_occ]
    K[n_occ:n_occ + 8, n_occ - 4:n_occ] = block
    K = (K - K.T) / np.linalg.norm(block)
    P = np.diag((np.arange(len(S)) < n_occ).astype(float))

    def energy(t):
        U = C @ expm(t * K)
        return total_energy(2 * U @ P @ U.T, A)

    t = 2e-3
    numeric = (8 * (energy(t) - energy(-t))
               - energy(2 * t) + energy(-2 * t)) / (12 * t)
    fock = h0 + two_electron(D) + polarisation_operator(D, A)
    dD = 2 * C @ (K @ P - P @ K) @ C.T
    return numeric, trace(fock, dD)


_, C0 = eigh(h0 + two_electron(D0), S)
slope0, slope0_formula = rotation_slopes(D0, C0)
slope1, _ = rotation_slopes(D1, C1)
assert abs(slope0) > 1e-4 and abs(slope0 - slope0_formula) < 2e-6
assert abs(slope1) < 2e-6

# ---------- energy from orbital energies ----------
E_orbital = (eps1[:n_occ].sum() + trace(D1, h0) / 2
             - mu @ F_fixed / 2 + E_nn)
assert abs(E_orbital - E1) < 1e-6

# ---------- derivative with respect to one polarisability ----------
delta = 0.05
shifted = []
for sign in (1, -1):
    changed = alpha_A.copy()
    changed[0] += sign * delta
    A_changed = inverse_response(changed / BOHR**3, sites)
    shifted.append(total_energy(polarised_scf(A_changed, D1)[0], A_changed))
slope_numeric = (shifted[0] - shifted[1]) / (2 * delta) * HARTREE
slope_formula = -(mu[:3] @ mu[:3]) / (2 * alpha[0]**2) * HARTREE / BOHR**3
assert abs(slope_numeric / slope_formula - 1) < 1e-4

# ---------- collapse of a compact electron onto an undamped site ----------
alpha_one = 1.0 / BOHR**3
c = erf(1) - 2 / (np.e * np.sqrt(np.pi))
collapse = []
for zeta in (1.0, 4.0):
    one = gto.M(atom='H 0 0 0', unit='Bohr', spin=1, verbose=0,
                basis={'H': [[0, [zeta, 1.0]]]})
    kinetic = one.intor('int1e_kin')[0, 0]
    site = np.array([0, 0, 1 / np.sqrt(2 * zeta)])
    field = field_integrals(site, one)[:, 0, 0]
    energy = kinetic - alpha_one * (field @ field) / 2
    assert abs(energy - (1.5*zeta - 2*alpha_one*c**2*zeta**2)) < 1e-8
    collapse.append((zeta, energy))

# ---------- parts of the polarisation energy ----------
F_mol = F - F_perm
part_env = -F_perm @ np.linalg.solve(A, F_perm) / 2
part_cross = -F_perm @ np.linalg.solve(A, F_mol)
part_mol = -F_mol @ np.linalg.solve(A, F_mol) / 2
assert abs(part_env + part_cross + part_mol - Epol1) < 1e-10
position = mol.intor('int1e_r')
dipole0, dipole1 = [(Z @ nuclei - np.einsum('xij,ji->x', position, D)) * BOHR
                    for D in (D0, D1)]
ao = mol.eval_gto('GTOval', sites)
density = np.einsum('pi,ij,pj->p', ao, D1, ao) / BOHR**3
assert np.abs(mu.reshape(-1, 3)[:, 1]).max() < 1e-6

# ---------- output ----------
print('NaCl, RHF/def2-TZVP; Na at origin, Cl on z axis')
print(f'bond length                       {bond:.1f} angstrom')
print(f'Coulomb constant e^2/(4 pi eps0)  {HARTREE*BOHR:.4f} eV angstrom')
for a in range(n_sites):
    x, y, z = sites_A[a]
    print(f'site {a+1}: x,y,z = {x:.1f} {y:.1f} {z:.1f} angstrom, '
          f'q = {site_q[a]:+.1f} e, alpha = {alpha_A[a]:.1f} angstrom^3')
for a in range(n_sites):
    Fa, ma = F[3*a:3*a+3] * V_PER_A, mu[3*a:3*a+3] * BOHR
    print(f'site {a+1}: source field x,z = {Fa[0]:+.4f} {Fa[2]:+.4f} '
          f'V/angstrom; dipole x,z = {ma[0]:+.4f} {ma[2]:+.4f} e angstrom')
print(f'largest electron density at a site {density.max():.2e} 1/angstrom^3')
print(f'lowest eigenvalue of scaled A     {lowest:.4f} (no unit)')
print(f'critical distance, alpha 3 and 1  {r_critical:.4f} angstrom')
print(f'coupling -mu.F                    {-mu @ F * HARTREE:.5f} eV')
print(f'cost mu.A.mu/2                    {mu @ A @ mu/2*HARTREE:.5f} eV')
print(f'E_pol at polarised density        {Epol1*HARTREE:.5f} eV')
print(f'E_pol at polarised density        {Epol1:.7f} hartree')
print(f'  environment alone               {part_env*HARTREE:.5f} eV')
print(f'  cross term                      {part_cross*HARTREE:.5f} eV')
print(f'  molecular field alone           {part_mol*HARTREE:.5f} eV')
print(f'E_pol at unpolarised density      {Epol0*HARTREE:.5f} eV')
print(f'distortion energy of molecule     {distortion*HARTREE:.5f} eV')
print(f'total change E[D]-E_ref[D0]       {gain*HARTREE:.5f} eV')
print(f'total change E[D]-E_ref[D0]       {gain:.7f} hartree')
print(f'change less environment alone     {(gain-part_env)*HARTREE:.5f} eV')
print(f'gain from density relaxation      {relaxation*HARTREE:.6f} eV')
print(f'error from halved operator        {half_error*HARTREE:.6f} eV')
print(f'molecular dipole x,z, charges only '
      f'{dipole0[0]:+.4f} {dipole0[2]:+.4f} e angstrom')
print(f'molecular dipole x,z, polarised    '
      f'{dipole1[0]:+.4f} {dipole1[2]:+.4f} e angstrom')
print(f'spring model minus formula, frozen density '
      f'{(spring[0]-total_energy(D0, A))*HARTREE:.1e} eV')
print(f'spring model minus formula, relaxed density '
      f'{(spring[-1]-E1)*HARTREE:.1e} eV')
for k in range(2):
    print(f'alternating minimisation, excess after {k} density updates '
          f'{(spring[k]-spring[-1])*HARTREE:.2e} eV')
print(f'rotation slope at D0, numerical   {slope0*HARTREE:.6f} eV/rad')
print(f'rotation slope at D0, tr(Fock dD) {slope0_formula*HARTREE:.6f} eV/rad')
print(f'rotation slope at D, numerical    {slope1*HARTREE:.1e} eV/rad')
print(f'dE/dalpha site 1, numerical       {slope_numeric:.6f} eV/angstrom^3')
print(f'dE/dalpha site 1, formula         {slope_formula:.6f} eV/angstrom^3')
for zeta, energy in collapse:
    print(f'compact electron near site, alpha 1 angstrom^3, exponent '
          f'{zeta/BOHR**2:.3f} 1/angstrom^2: {energy*HARTREE:.2f} eV')
print('all tests passed')
```

Output:

```
NaCl, RHF/def2-TZVP; Na at origin, Cl on z axis
bond length                       2.4 angstrom
Coulomb constant e^2/(4 pi eps0)  14.3996 eV angstrom
site 1: x,y,z = 4.0 0.0 0.0 angstrom, q = -0.5 e, alpha = 3.0 angstrom^3
site 2: x,y,z = 4.0 0.0 2.4 angstrom, q = +0.5 e, alpha = 1.0 angstrom^3
site 3: x,y,z = 0.0 0.0 -4.0 angstrom, q = -0.5 e, alpha = 3.0 angstrom^3
site 4: x,y,z = 0.0 0.0 6.4 angstrom, q = +0.5 e, alpha = 1.0 angstrom^3
site 1: source field x,z = +0.1926 -1.1885 V/angstrom; dipole x,z = +0.0419 -0.3049 e angstrom
site 2: source field x,z = -0.2322 -1.2297 V/angstrom; dipole x,z = -0.0192 -0.1298 e angstrom
site 3: source field x,z = +0.0921 -0.5277 V/angstrom; dipole x,z = +0.0108 -0.1128 e angstrom
site 4: source field x,z = -0.0887 -0.4726 V/angstrom; dipole x,z = -0.0042 -0.0342 e angstrom
largest electron density at a site 6.78e-06 1/angstrom^3
lowest eigenvalue of scaled A     0.7468 (no unit)
critical distance, alpha 3 and 1  1.5131 angstrom
coupling -mu.F                    -0.61158 eV
cost mu.A.mu/2                    0.30579 eV
E_pol at polarised density        -0.30579 eV
E_pol at polarised density        -0.0112375 hartree
  environment alone               -0.41643 eV
  cross term                      0.17585 eV
  molecular field alone           -0.06521 eV
E_pol at unpolarised density      -0.30520 eV
distortion energy of molecule     0.00029 eV
total change E[D]-E_ref[D0]       -0.30549 eV
total change E[D]-E_ref[D0]       -0.0112267 hartree
change less environment alone     0.11094 eV
gain from density relaxation      -0.000292 eV
error from halved operator        0.000073 eV
molecular dipole x,z, charges only -0.0202 -2.1437 e angstrom
molecular dipole x,z, polarised    -0.0112 -2.1420 e angstrom
spring model minus formula, frozen density -2.3e-07 eV
spring model minus formula, relaxed density -2.3e-07 eV
alternating minimisation, excess after 0 density updates 2.92e-04 eV
alternating minimisation, excess after 1 density updates 8.67e-09 eV
rotation slope at D0, numerical   0.086094 eV/rad
rotation slope at D0, tr(Fock dD) 0.086094 eV/rad
rotation slope at D, numerical    1.1e-08 eV/rad
dE/dalpha site 1, numerical       -0.075755 eV/angstrom^3
dE/dalpha site 1, formula         -0.075755 eV/angstrom^3
compact electron near site, alpha 1 angstrom^3, exponent 3.571 1/angstrom^2: -26.33 eV
compact electron near site, alpha 1 angstrom^3, exponent 14.284 1/angstrom^2: -911.11 eV
all tests passed
```
